# Circular intensity differences in Raman optical activity from molecular invariants: verification in Python

```python
# Result under test: circular intensity differences (CID) of Raman optical activity,
#   CID = (I_R - I_L)/(I_R + I_L), for randomly oriented molecules, written with
#   a2 = alpha^2, b2 = beta(alpha)^2, aG = alpha G', bG = beta(G')^2, bA = beta(A)^2:
#   forward   4(45 aG + bG - bA) / c(45 a2 + 7 b2)
#   backward  24(bG + bA/3)      / c(45 a2 + 7 b2)
#   90 deg, analyser perpendicular to the scattering plane
#             2(45 aG + 7 bG + bA) / c(45 a2 + 7 b2)
#   90 deg, analyser in the plane   2(bG - bA/3) / (c b2)
# Direct side: waves from point dipoles with full phase factors, no multipole
# expansion, averaged over orientations by quadrature.
# Rydberg atomic units: hbar = 1, electron mass = 1/2, e^2 = 2, c = 2/fine structure.
# Time factor exp(-i omega t); handedness +1 = right circular, -1 = left circular.
import numpy as np
from scipy import constants as const

LIGHT_SPEED = 2.0 / const.fine_structure
EYE = np.eye(3)
EPS = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    EPS[i, j, k] = 1.0
    EPS[i, k, j] = -1.0


def rotation_grid(n_azimuth=10, n_polar=7):
    """Rotation matrices and weights of a product quadrature over orientations."""
    def about_z(t):
        return np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0], [0, 0, 1]])
    nodes, weights = np.polynomial.legendre.leggauss(n_polar)
    angles = 2 * np.pi * np.arange(n_azimuth) / n_azimuth
    mats, wts = [], []
    for x, w in zip(nodes, weights):
        s = np.sqrt(1 - x * x)
        about_y = np.array([[x, 0, s], [0, 1, 0], [-s, 0, x]])
        for a in angles:
            for g in angles:
                mats.append(about_z(a) @ about_y @ about_z(g))
                wts.append(w / 2 / n_azimuth**2)
    return np.array(mats), np.array(wts)


ROT, WEIGHT = rotation_grid()


# ---------- direct side: scattering by point dipoles with full phases ----------
def intensity(terms, wavenumber, hand, n_out, pol_out):
    """Orientation-averaged |F|^2; terms = list of (factor, sites, response)."""
    pol_in = np.array([1, -1j * hand, 0]) / np.sqrt(2)
    n_in_m, n_out_m = ROT @ np.array([0, 0, 1.0]), ROT @ n_out
    pol_in_m, pol_out_m = ROT @ pol_in, ROT @ pol_out
    amplitude = np.zeros(len(ROT), complex)
    for factor, sites, response in terms:
        n3 = 3 * len(sites)
        incoming = np.exp(1j * wavenumber * n_in_m @ sites.T)[:, :, None] * pol_in_m[:, None, :]
        outgoing = (np.exp(-1j * wavenumber * n_out_m @ sites.T)[:, :, None]
                    * pol_out_m.conj()[:, None, :])
        dipoles = incoming.reshape(-1, n3) @ response.reshape(n3, n3).T
        amplitude += factor * np.sum(outgoing.reshape(-1, n3) * dipoles, axis=1)
    return WEIGHT @ np.abs(amplitude)**2


def detector(theta):
    """Outgoing direction, polarization normal to the plane, polarization in it."""
    n_out = np.array([0, np.sin(theta), np.cos(theta)])
    normal = np.array([1.0, 0, 0])
    return n_out, normal, np.cross(n_out, normal)


def cid_direct(terms, wavenumber, theta, analyser):
    n_out, normal, in_plane = detector(theta)
    pols = {"none": (normal, in_plane), "perp": (normal,), "par": (in_plane,)}[analyser]
    right = sum(intensity(terms, wavenumber, +1, n_out, p) for p in pols)
    left = sum(intensity(terms, wavenumber, -1, n_out, p) for p in pols)
    return (right - left) / (right + left)


# ---------- formula side: multipole tensors and invariants ----------
def tensors(terms, omega):
    """alpha[a,b], G'[a,b], A[c,a,b] from induced moments in a uniform field."""
    alpha, g_prime, quad = np.zeros((3, 3)), np.zeros((3, 3)), np.zeros((3, 3, 3))
    for factor, sites, response in terms:
        dip = response.sum(axis=2)
        alpha += factor * dip.sum(axis=0)
        g_prime += -factor * omega / 2 * np.einsum('cde,id,ieb->bc', EPS, sites, dip)
        first = np.einsum('ia,ibc->cab', sites, dip)
        quad += factor * (1.5 * (first + first.transpose(0, 2, 1))
                          - np.einsum('ab,cdd->cab', EYE, first))
    return alpha, g_prime, quad


def invariants(alpha, g_prime, quad, omega):
    ta, tg = np.trace(alpha), np.trace(g_prime)
    return np.array([ta**2 / 9, 0.5 * (3 * np.sum(alpha**2) - ta**2), ta * tg / 9,
                     0.5 * (3 * np.sum(alpha * g_prime) - ta * tg),
                     0.5 * omega * np.einsum('ab,acd,cdb->', alpha, EPS, quad)])


def cid_formula(inv, c, theta_deg, analyser):
    a2, b2, aG, bG, bA = inv
    if analyser == "perp":
        return 2 * (45 * aG + 7 * bG + bA) / (c * (45 * a2 + 7 * b2))
    if analyser == "par":
        return 2 * (bG - bA / 3) / (c * b2)
    if theta_deg == 0:
        return 4 * (45 * aG + bG - bA) / (c * (45 * a2 + 7 * b2))
    if theta_deg == 180:
        return 24 * (bG + bA / 3) / (c * (45 * a2 + 7 * b2))
    if theta_deg == 90:
        return 2 * (45 * aG + 13 * bG - bA) / (c * (45 * a2 + 13 * b2))
    x = np.cos(np.radians(theta_deg))
    odd = 45 * aG * (1 + x)**2 + bG * (13 - 10 * x + x * x) + bA * (3 * x * x - 6 * x - 1)
    even = 0.5 * (45 * a2 * (1 + x * x) + b2 * (13 + x * x))
    return odd / (c * even)


GEOMETRIES = [("forward 0 deg", 0, "none"), ("90 deg, perpendicular", 90, "perp"),
              ("90 deg, parallel", 90, "par"), ("90 deg, no analyser", 90, "none"),
              ("backward 180 deg", 180, "none"), ("50 deg, no analyser", 50, "none"),
              ("130 deg, no analyser", 130, "none")]


def compare(terms, omega, c):
    inv = invariants(*tensors(terms, omega), omega)
    formula = np.array([cid_formula(inv, c, t, a) for _, t, a in GEOMETRIES])
    direct = np.array([cid_direct(terms, omega / c, np.radians(t), a) for _, t, a in GEOMETRIES])
    return formula, direct, np.max(np.abs(formula - direct)) / np.max(np.abs(formula))


# ---------- test: isotropic averages for random tensors ----------
rng = np.random.default_rng(7)
al = rng.normal(size=(3, 3)); al = al + al.T
gp = rng.normal(size=(3, 3))
qd = rng.normal(size=(3, 3, 3)); qd = qd + qd.transpose(0, 2, 1)
qd -= np.einsum('ab,cdd->cab', EYE, qd) / 3
al_r = ROT @ al @ ROT.transpose(0, 2, 1)
gp_r = ROT @ gp @ ROT.transpose(0, 2, 1)
qd_r = np.einsum('gai,gbj,gck,ijk->gabc', ROT, ROT, ROT, qd, optimize=True)
_, _, aG, bG, bA = invariants(al, gp, qd, 1.0)
mean4 = np.einsum('g,gab,gcd->abcd', WEIGHT, al_r, gp_r, optimize=True)
form4 = ((aG - 2 * bG / 45) * np.einsum('ab,cd->abcd', EYE, EYE)
         + bG / 15 * (np.einsum('ac,bd->abcd', EYE, EYE) + np.einsum('ad,bc->abcd', EYE, EYE)))
assert np.allclose(mean4, form4, atol=1e-11)
mean5 = np.einsum('g,gab,gcde->abcde', WEIGHT, al_r, qd_r, optimize=True)
form5 = bA / 15 * sum(np.einsum(s, EPS, EYE) for s in
                      ('acd,be->abcde', 'ace,bd->abcde', 'bcd,ae->abcde', 'bce,ad->abcde'))
assert np.allclose(mean5, form5, atol=1e-11)

# ---------- test: random reciprocal nonlocal response, all invariants active ----------
sites_r = rng.normal(size=(4, 3))
mat = rng.normal(size=(12, 12))
terms_r = [(1.0, sites_r, (mat + mat.T).reshape(4, 3, 4, 3))]
_, _, error_random = compare(terms_r, 0.3, 3000.0)
assert error_random < 1e-5          # left over: cubic terms in size/wavelength

# scattering that reverses the handedness shows no first-order difference
for theta in (0.0, 1.1, np.pi / 2, np.pi):
    n_out, u, v = detector(theta)
    circ = {t: (u - 1j * t * v) / np.sqrt(2) for t in (1, -1)}
    val = {(s, t): intensity(terms_r, 1e-4, s, n_out, circ[t]) for s in (1, -1) for t in (1, -1)}
    total = sum(val.values())
    assert abs(val[1, -1] - val[-1, 1]) / total < 1e-8
    assert abs(val[1, 1] - val[-1, -1]) / total > 1e-6

# independent point sites with symmetric polarizabilities and no G' or A of their own:
# aG = 0 and bG = bA
local = np.zeros((4, 3, 4, 3))
for i in range(4):
    m3 = rng.normal(size=(3, 3))
    local[i, :, i, :] = m3 + m3.T
inv_l = invariants(*tensors([(1.0, sites_r, local)], 0.3), 0.3)
assert abs(inv_l[2]) < 1e-12 and abs(inv_l[3] - inv_l[4]) < 1e-11 and abs(inv_l[3]) > 1e-3

# ---------- worked example: twisted chain of four coupled Drude atoms ----------
BOND, ANGLE_DEG, DIHEDRAL_DEG, DRUDE, OMEGA = 3.0, 110.0, 90.0, 1.0, 0.17


def chain(dihedral):
    t, h = np.radians(ANGLE_DEG), dihedral / 2
    left, right = np.array([-BOND / 2, 0, 0]), np.array([BOND / 2, 0, 0])
    d1 = np.array([np.cos(t), np.sin(t) * np.cos(h), -np.sin(t) * np.sin(h)])
    d2 = np.array([-np.cos(t), np.sin(t) * np.cos(h), np.sin(t) * np.sin(h)])
    r = np.array([left + BOND * d1, left, right, right + BOND * d2])
    return r - r.mean(axis=0)


def dynamical_matrix(sites):
    n = len(sites)
    w = np.zeros((n, 3, n, 3))
    for i in range(n):
        w[i, :, i, :] = DRUDE**2 * EYE
        for j in range(n):
            if i != j:
                d = sites[i] - sites[j]
                r = np.linalg.norm(d)
                w[i, :, j, :] = -4 * (3 * np.outer(d, d) / r**5 - EYE / r**3)
    return w.reshape(3 * n, 3 * n)


def drude_response(sites):
    n = len(sites)
    w = dynamical_matrix(sites)
    return (4 * np.linalg.inv(w - OMEGA**2 * np.eye(3 * n))).reshape(n, 3, n, 3)


phi0 = np.radians(DIHEDRAL_DEG)
sites0 = chain(phi0)
b1, b2v, b3 = np.diff(sites0, axis=0)
signed = np.arctan2(np.linalg.norm(b2v) * b1 @ np.cross(b2v, b3),
                    np.cross(b1, b2v) @ np.cross(b2v, b3))
assert abs(signed - phi0) < 1e-12

# sum over one-quantum states of the coupled oscillators fixes signs of G' and A
freq2, modes = np.linalg.eigh(dynamical_matrix(sites0))
assert freq2.min() > OMEGA**2
alpha_s, g_s, quad_s = np.zeros((3, 3)), np.zeros((3, 3)), np.zeros((3, 3, 3))
for f2, vec in zip(freq2, modes.T):
    f = np.sqrt(f2)
    x = vec.reshape(4, 3) / np.sqrt(f)                   # <p|x|0> for mass 1/2
    mu = np.sqrt(2) * x.sum(axis=0)
    mag = np.sqrt(2) / 2 * np.cross(sites0, 1j * f * x).sum(axis=0)
    rx = np.sqrt(2) * sites0.T @ x
    theta_q = 1.5 * (rx + rx.T) - np.trace(rx) * EYE
    alpha_s += 2 * f / (f2 - OMEGA**2) * np.outer(mu, mu)
    g_s += -2 * OMEGA / (f2 - OMEGA**2) * np.outer(mu, mag).imag
    quad_s += 2 * f / (f2 - OMEGA**2) * np.einsum('c,ab->cab', mu, theta_q)
static_terms = [(1.0, sites0, drude_response(sites0))]
for summed, moment in zip((alpha_s, g_s, quad_s), tensors(static_terms, OMEGA)):
    assert np.allclose(summed, moment, atol=1e-10)

# torsional displacement per radian, freed of overall translation and rotation
step = 1e-4
mode = (chain(phi0 + step) - chain(phi0 - step)) / (2 * step)
mode -= mode.mean(axis=0)
inertia = np.sum(sites0**2) * EYE - sites0.T @ sites0
mode -= np.cross(np.linalg.solve(inertia, np.cross(sites0, mode).sum(axis=0)), sites0)
assert np.allclose(np.cross(sites0, mode).sum(axis=0), 0, atol=1e-10)


def raman_terms(sign=1.0, shift=np.zeros(3), symmetrize=False, h=1e-3):
    out = []
    for s in (1, -1):
        r = sign * (sites0 + s * h * mode)
        resp = drude_response(r)
        if symmetrize:
            resp = 0.5 * (resp + resp.transpose(0, 3, 2, 1))
        out.append((s / (2 * h), r + shift, resp))
    return out


terms = raman_terms()
alpha_d, g_d, quad_d = tensors(terms, OMEGA)
inv = invariants(alpha_d, g_d, quad_d, OMEGA)
formula, direct, error_real = compare(terms, OMEGA, LIGHT_SPEED)
_, _, error_slow = compare(terms, OMEGA, 10 * LIGHT_SPEED)
assert error_real < 5e-3            # finite size/wavelength
assert error_slow < 1e-4            # ten times longer wavelength

inv_shift = invariants(*tensors(raman_terms(shift=np.array([1.0, -2.0, 0.5])), OMEGA), OMEGA)
assert np.allclose(inv, inv_shift, rtol=1e-6, atol=1e-8)
mirror = np.array([cid_direct(raman_terms(sign=-1.0), OMEGA / LIGHT_SPEED, np.radians(t), a)
                   for _, t, a in GEOMETRIES])
assert np.allclose(mirror, -direct, atol=1e-9)
inv_sym = invariants(*tensors(raman_terms(symmetrize=True), OMEGA), OMEGA)
assert abs(inv_sym[2]) < 1e-8 and abs(inv_sym[3] - inv_sym[4]) < 1e-8

# ---------- output ----------
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
ry_ev = const.physical_constants['Rydberg constant times hc in eV'][0]
print(f"speed of light: {LIGHT_SPEED:.4f} a0 Ry/hbar")
print(f"bond length: {BOND:.1f} a0; bond angle: {ANGLE_DEG:.0f} deg; dihedral: {np.degrees(signed):+.0f} deg")
print(f"Drude frequency: {DRUDE:.2f} Ry; light frequency: {OMEGA:.2f} Ry = {OMEGA * ry_ev:.4f} eV")
print(f"wavelength: {2 * np.pi * LIGHT_SPEED / OMEGA * bohr_nm:.1f} nm")
print(f"wavenumber omega/c: {OMEGA / LIGHT_SPEED:.5e} 1/a0")
print(f"polarizability of one free atom: {4 / (DRUDE**2 - OMEGA**2):.4f} a0^3")
print(f"mean polarizability of the chain: {np.trace(alpha_s) / 3:.4f} a0^3")
print("derivative of alpha by dihedral, rows x y z (a0^3/rad):")
for row in alpha_d:
    print("  " + " ".join(f"{v + 0.0:10.5f}" for v in np.where(abs(row) < 1e-8, 0, row)))
print("derivative of G'/c by dihedral, rows x y z (1e-3 a0^3/rad):")
for row in g_d / LIGHT_SPEED * 1e3:
    print("  " + " ".join(f"{v + 0.0:10.5f}" for v in np.where(abs(row) < 1e-8, 0, row)))
for name, value in zip(("alpha^2", "beta(alpha)^2"), inv[:2]):
    print(f"{name}: {value:.6e} a0^6/rad^2")
for name, value in zip(("alpha G'/c", "beta(G')^2/c", "beta(A)^2/c"), inv[2:] / LIGHT_SPEED):
    print(f"{name}: {value:.6e} a0^6/rad^2")
print(f"ratio beta(A)^2/beta(G')^2: {inv[4] / inv[3]:.5f}")
print(f"same ratio, symmetrized response blocks: {inv_sym[4] / inv_sym[3]:.5f}")
print("CID (dimensionless, units of 1e-4): formula, direct wave sum")
for (name, _, _), f, d in zip(GEOMETRIES, formula, direct):
    print(f"  {name}: {f * 1e4:.5f}, {d * 1e4:.5f}")
print(f"largest deviation / largest CID, random response: {error_random:.1e}")
print(f"largest deviation / largest CID, chain: {error_real:.1e}")
print(f"same with tenfold wavelength: {error_slow:.1e}")
print("done: every assertion held")
```

Output:

```
speed of light: 274.0720 a0 Ry/hbar
bond length: 3.0 a0; bond angle: 110 deg; dihedral: +90 deg
Drude frequency: 1.00 Ry; light frequency: 0.17 Ry = 2.3130 eV
wavelength: 536.0 nm
wavenumber omega/c: 6.20275e-04 1/a0
polarizability of one free atom: 4.1190 a0^3
mean polarizability of the chain: 17.9374 a0^3
derivative of alpha by dihedral, rows x y z (a0^3/rad):
     1.37671    0.00000    1.17519
     0.00000   -3.57084    0.00000
     1.17519    0.00000    2.77486
derivative of G'/c by dihedral, rows x y z (1e-3 a0^3/rad):
    -0.43388    0.00000    0.85543
     0.00000    0.07007    0.00000
    -0.01934    0.00000    0.49832
alpha^2: 3.747149e-02 a0^6/rad^2
beta(alpha)^2: 3.749375e+01 a0^6/rad^2
alpha G'/c: 8.680045e-06 a0^6/rad^2
beta(G')^2/c: 2.237659e-03 a0^6/rad^2
beta(A)^2/c: 1.531055e-03 a0^6/rad^2
ratio beta(A)^2/beta(G')^2: 0.68422
same ratio, symmetrized response blocks: 1.00000
CID (dimensionless, units of 1e-4): formula, direct wave sum
  forward 0 deg: 0.16615, 0.16615
  90 deg, perpendicular: 1.33150, 1.33150
  90 deg, parallel: 0.92138, 0.92138
  90 deg, no analyser: 1.14287, 1.14287
  backward 180 deg: 2.49684, 2.49684
  50 deg, no analyser: 0.44120, 0.44120
  130 deg, no analyser: 2.00751, 2.00750
largest deviation / largest CID, random response: 8.7e-09
largest deviation / largest CID, chain: 8.2e-07
same with tenfold wavelength: 6.2e-09
done: every assertion held
```
